Excess noise of a 4H-SiC avalanche photodiode: hole versus electron injection

**The question**

A 4H-SiC ultraviolet photodiode has an avalanche layer 0 < x < W. Electrons drift toward +x and holes toward −x. On a short path dx an electron creates a new electron–hole pair with probability α dx, and a hole does so with probability β dx. These probabilities depend on the place x but not on the carrier's history; this is the local model. The coefficients may vary with x, but β/α = 10 throughout.

One primary carrier enters at its upstream edge: an electron at x = 0, or a hole at x = W. Let N be the final number of pairs, counting the primary as one. The gain and the excess noise factor are

M = ⟨N⟩,  F = ⟨N²⟩/⟨N⟩².

The bias is below breakdown, so these averages are finite.

**(a) Explain why N is the charge gain and why F measures the noise. Find the equation for the mean number n(x) of pairs that descend from one pair born at x, counting that pair.**

*Answer.* In a layer between parallel electrodes, a charge q that moves a distance d induces a charge qd/W in the outer circuit. A pair born at x sends its electron over W − x and its hole over x, so it delivers

q(W − x)/W + qx/W = q.

A primary electron entering at x = 0 crosses the whole layer and also delivers q. It counts as a pair born at x = 0 whose hole leaves at once. The total charge is therefore qN.

Let primaries arrive independently at rate r, giving the primary current I₀ = qr. The charge collected in a long time T then has variance rTq²⟨N²⟩; part (b) derives this rule for sums of random pulses. The one-sided low-frequency spectral density of the current is twice the variance per unit time:

S = 2q²r⟨N²⟩ = 2qI₀M²F.

A noiseless multiplier would have F = 1.

For a pair born at x, let U(x) be the number of further pairs that descend from its electron, and V(x) the number from its hole. Then N(x) = 1 + U(x) + V(x). With means u and v,

n = 1 + u + v.

The electron travels from x to W, and each ionization at x′ adds a family with mean n(x′). The hole travels from x to 0. Hence

u(x) = ∫ₓᵂ αn dx′,  v(x) = ∫₀ˣ βn dx′.

Differentiation gives u′ = −αn, where the minus sign comes from the lower limit, and v′ = βn. Therefore

n′ = (β − α)n.  (1)

**(b) Find the variance s(x) of N(x) in terms of n(x).**

*Answer.* Consider a segment dx′ of the electron's path. With probability α dx′ it adds N(x′) pairs; otherwise it adds none. The variance of this contribution is

α dx′⟨N²⟩ − (α dx′ n)² → α dx′⟨N²⟩,

because the second term is of second order in dx′. Different segments contribute independently, since ionization does not depend on history, so their variances add. The same reasoning in time gives the rule used in part (a). Thus

Var U = ∫ₓᵂ α⟨N²⟩ dx′,  Var V = ∫₀ˣ β⟨N²⟩ dx′.

The electron's and the hole's families are independent, so s = Var U + Var V. With ⟨N²⟩ = s + n²,

s′ = (β − α)(s + n²).  (2)

Since α ≠ β, n changes steadily with x and can serve as the variable. Dividing (2) by (1) gives

ds/dn = s/n + n.

Put s = ng. The left side becomes g + n dg/dn and the right side g + n, so dg/dn = 1 and g = n + C. Hence

s = n² + Cn,  ⟨N²⟩ = 2n² + Cn.  (3)

The constant C is the same for every birthplace at a given bias.

**(c) Let k be the coefficient of the other carrier divided by that of the injected carrier. Show that F = kM + (1 − k)(2 − 1/M).**

*Answer.* Take electron injection first, so that β = kα and M = n(0). Write n_W = n(W). Equation (1) becomes n′ = −(1 − k)αn, or

αn dx = −dn/(1 − k).  (4)

At x = 0 the hole leaves at once, so v(0) = 0 and

M = 1 + ∫₀ᵂ αn dx = 1 + (M − n_W)/(1 − k).

This gives two useful forms:

M − n_W = (1 − k)(M − 1),  n_W = kM + 1 − k.  (5)

The variance at x = 0 comes from the electron alone. From (3) and (4),

s(0) = ∫₀ᵂ α(2n² + Cn) dx
= [1/(1 − k)] ∫ (2n + C) dn, from n_W to M
= [M² − n_W² + C(M − n_W)]/(1 − k).

Factor M − n_W out of the bracket and use (5):

s(0) = (M − 1)(M + n_W + C).

Equation (3) also gives s(0) = M² + CM. Equating the two,

M² + CM = M² − M + (M − 1)n_W + CM − C.

The terms M² and CM cancel, leaving

C = (M − 1)n_W − M
= (M − 1)(kM + 1 − k) − M
= kM² − 2kM − (1 − k).  (6)

Dividing ⟨N²⟩ = 2M² + CM by M²,

F = 2 + C/M
= 2 + kM − 2k − (1 − k)/M
= kM + (1 − k)(2 − 1/M).  (7)

For hole injection, reflect the layer, x → W − x, and exchange the names of the carriers. The derivation is unchanged, with k = α/β. The shape of α(x) has dropped out, but a constant ratio was needed in (4).

Three limits show what the formula contains. At M = 1 nothing multiplies and F = 1. At k = 0 the other carrier cannot ionize and F = 2 − 1/M, which stays below 2. For k → 1, (7) gives F = M. That case needs a direct check, because the division in (b) fails. For k = 1, n = M everywhere and s is constant. With A = ∫₀ᵂ α dx, the mean obeys M = 1 + AM, so 1 − A = 1/M. The variance obeys s = A(s + M²), so s = AM³ = M²(M − 1), and again F = 1 + s/M² = M.

**(d) Show that at gain 100 the noise factors are 11.8 for hole injection and 982 for electron injection.**

*Answer.* For holes k = α/β = 0.1:

F = 0.1 × 100 + 0.9 × (2 − 0.01) = 10 + 1.791 = 11.791.

For electrons k = β/α = 10:

F = 10 × 100 − 9 × (2 − 0.01) = 1000 − 17.91 = 982.09.

Electron injection has 83 times the noise factor at equal gain and, for equal primary current, 83 times the noise power.

These values were tested by a calculation that does not use (1)–(7). It follows each carrier to its first ionization and solves the resulting linear equations for the first two moments on a grid of 400 cells. With the coefficients adjusted to gain 100, it gave 11.791 and 982.15. With both coefficients multiplied by 1 + 0.8 cos(πx/W) and readjusted to the same gain, it gave 11.792 and 982.16, in line with the claim that the profile drops out.

**(e) Are the two gains of 100 reached at the same bias? Explain the difference in noise.**

*Answer.* They are not. A primary hole at x = W counts as a pair born there, so the hole gain is M_h = n(W), while the electron gain is M_e = n(0). Equation (5) with k = β/α = 10 gives, at one bias,

M_h − 1 = 10(M_e − 1).

When M_h = 100, M_e = 1 + 99/10 = 10.9, and (7) gives F = 91.8 for electrons. At this common bias, electron injection has both the smaller gain and the larger noise factor. To bring the electron gain to 100, the bias must rise until the hole gain would be 1 + 10 × 99 = 991.

To find how close this is to breakdown, let L be the integral of the injected carrier's coefficient over the layer. Integrating (1) gives n_W = M exp[−(1 − k)L] for electron injection. Inserting (5) and solving for M,

M = (1 − k)/(exp[−(1 − k)L] − k).  (8)

The same form holds for holes by reflection. To compare biases, use B = ∫₀ᵂ β dx in both cases:

- Hole gain 100: B = −ln(0.1 + 0.9/100)/0.9 = 2.4627.
- Electron gain 100: B = 10 × ln(10 − 9/100)/9 = 2.5484.
- Breakdown, where the denominator of (8) vanishes: B = ln(10)/0.9 = 2.5584.

At electron gain 100 the primary electron makes on average only B/10 = 0.255 ionizations. It makes none with probability exp(−0.255) = 0.775. The other 22.5 percent of primaries must then supply nearly the whole gain, with a mean of (100 − 0.775)/0.225 ≈ 441 pairs each. If each of them gave this mean number, F would be about 0.225 × 441²/100² ≈ 4.4. Rare first ionizations therefore explain a small part of 982. Most of it comes from the spread among the avalanches that do start: holes run back and ionize, their electrons run forward, and close to breakdown this loop may die early or last long. With hole ionization switched off and electron gain 100 restored, the noise factor is 1.99.

**(f) The layer is 800 nm thick. As rough typical values, take β = 3 × 10⁴ cm⁻¹ at E₀ = 2.5 MV/cm and β ∝ exp[−5(E₀/E − 1)]. Keep α = β/10 and the field uniform. Find the layer biases, and the effect of 1 K of warming if the breakdown field rises by a fraction 10⁻⁴ per kelvin.**

*Answer.* For hole gain 100,

β = 2.4627/(8 × 10⁻⁵ cm) = 3.078 × 10⁴ cm⁻¹.

Solving the field law for E,

E = E₀/[1 − ln(β/β₀)/5] = 2.5/(1 − 0.0258/5) = 2.513 MV/cm,

where β₀ is the value at E₀. Over 800 nm this is 201.04 V. The same steps give 202.43 V for electron gain 100 and 202.59 V for breakdown. The margins below breakdown are 1.55 V and 0.16 V. Voltage across other parts of the diode is not included.

For the sensitivity to temperature, write (8) as

1/M = (exp[−(1 − k)L] − k)/(1 − k).

Its derivative with respect to L is −exp[−(1 − k)L]. Therefore

dM/M = M exp[−(1 − k)L] dL = M_other dL,

where M_other is the gain that the other carrier would have at the same bias. A relative change of the coefficients is thus magnified by M_other L. This is 10.9 × 2.463 ≈ 27 for holes and 991 × 0.2548 ≈ 250 for electrons.

At fixed bias, 1 K of warming acts like a relative fall of the field by 10⁻⁴, and so lowers the coefficients by about 5 × 10⁻⁴. The full formula (8) takes the hole gain from 100 to 98.7 and the electron gain from 100 to 88.9. In this model, electron gain 100 is far harder to hold steady, apart from its noise. The digits depend on the common field slope: if α has the steeper slope 9 used in part (g), the margins become 1.22 V and 0.13 V and the warmed gains 98.4 and 86.5.

**(g) Which neglected effects matter most, and how far can the numbers be trusted for a real diode?**

*Answer.* In 4H-SiC holes do ionize more readily than electrons. For fields of about 2.5 MV/cm along the c axis, a ratio near ten lies at the low end of published fits, some of which give several tens; for fields perpendicular to the c axis the ratio is much smaller. Real devices break the local assumption: a carrier must first gain energy from the field before it can ionize. With rough threshold energies of 8 eV for holes and 10 eV for electrons, the dead spaces at 2.5 MV/cm are 32 nm and 40 nm. The hole value is about a tenth of the mean hole ionization path, 800/2.46 ≈ 325 nm. When the mean paths keep the ratio ten and the bias is readjusted to gain 100, the noise factors become 10.26 and 728. These are 13 and 26 percent below the local values. They assume that the primary, too, enters the layer without energy. If it enters able to ionize at once, the values are 8.7 and 707. If the ratio ten is imposed on the rates beyond the dead space rather than on the mean paths, they are 11.2 and 663.

The ratio β/α also varies with field. Let the coefficients have logarithmic field slopes of 5 for holes and 9 for electrons at E₀, and let the layer have a rough n-type doping of 10¹⁶ cm⁻³. With a relative permittivity of 9.7, the field falls by 0.149 MV/cm from x = 0 to x = W. At hole gain 100 the ratio then runs from 8.70 to 11.01, and F is 11.35, or 4 percent below 11.79. At electron gain 100 F is 937, or 5 percent below 982. The sign of the hole shift depends on the doping type: with the same slopes an undoped layer gives 11.96 and a p-type layer of the same doping 12.62.

Impure injection works the other way for the hole-injected diode. Suppose 10 percent of the primaries, by number, are electrons, at the bias where the hole gain is 100. The averages of N and N² over the primaries are

⟨N⟩ = 0.9 × 100 + 0.1 × 10.9 = 91.1,

⟨N²⟩ = 0.9 × 11.79 × 100² + 0.1 × 91.8 × 10.9² ≈ 1.072 × 10⁵.

Their combination gives F = 12.92, which is 10 percent above the pure value. The added electrons contribute little to ⟨N²⟩; F rises mainly because they lower the mean gain. If the bias is raised until the mixed gain is itself 100, the hole gain is 109.8 and F is 14.0, or 19 percent above 11.79. For the hole-injected diode at a ratio near ten, impure injection and dead space are thus the largest of the effects sized so far.

Band-to-band tunnelling is strongly suppressed, by an amount that depends on the barrier model. For a triangular barrier with a gap of 3.26 eV and a rough tunnelling mass of 0.2 electron masses, the exponential factor at 2.5 MV/cm is about 6 × 10⁻³². A parabolic two-band barrier with the same inputs gives about 4 × 10⁻¹⁹, and a lighter mass raises both values by many orders, so this estimate does not fix the tunnelling dark current. Tunnelling through defects is not covered.

The values 11.8 and 982 are thus results of the local model with a constant ratio. For a diode whose ratio is indeed near ten, the corrections support a value of roughly 9 to 14 for hole injection with at most 10 percent electrons, and of several hundred to a thousand for pure electron injection. The ratio itself is the larger uncertainty: at gain 100, (7) gives 8.5 and about 1470 for a ratio of 15, and 4.8 and about 3430 for a ratio of 35. Light absorbed on the n side, at x = W, sends holes through the layer and gives the quieter case, provided that little light is absorbed inside the layer or on the p side.

Calculated quantities

```
target gain: 100; beta/alpha: 10
F hole injection, formula: 11.791
F hole injection, renewal equations: 11.791
F electron injection, formula: 982.09
F electron injection, renewal equations: 982.15
ratio of the two noise factors: 83.3
F nonuniform profile, hole: 11.792
F nonuniform profile, electron: 982.16
F electron, no hole feedback: 1.990
constant C at hole gain 100: 979.1
integral of beta, hole gain 100: 2.4627
integral of beta, electron gain 100: 2.5484
integral of beta, breakdown: 2.5584
electron gain at hole-gain-100 bias: 10.9
electron F at hole-gain-100 bias: 91.8
hole gain at electron-gain-100 bias: 991
Monte Carlo hole gain: 19.90 (formula 20.00)
Monte Carlo hole F: 3.73 (formula 3.75)
Monte Carlo electron gain: 2.90 (formula 2.90)
Monte Carlo electron F: 14.15 (formula 14.10)
layer width: 800 nm; reference field: 2.5 MV/cm
rough beta at reference field: 3.0e+04 1/cm
rough log slopes, hole and electron: 5, 9
layer bias, hole gain 100: 201.04 V
layer bias, electron gain 100: 202.43 V
layer bias, breakdown: 202.59 V
margin below breakdown, hole gain 100: 1.55 V
margin below breakdown, electron gain 100: 0.16 V
rough thresholds, hole and electron: 8, 10 eV
dead spaces, hole and electron: 32, 40 nm
F with dead space, hole: 10.26
F with dead space, electron: 728
rough doping: 1e+16 1/cm^3; permittivity: 9.7
field drop across layer: 0.149 MV/cm
beta/alpha at x=0 and x=W, hole gain 100: 8.70, 11.01
F with field-dependent ratio, hole: 11.35
beta/alpha at x=0 and x=W, electron gain 100: 8.52, 10.76
F with field-dependent ratio, electron: 936.53
gain with 10 percent electron injection: 91.1
F with 10 percent electron injection: 12.92
rough breakdown-field rise: 1e-04 per K
hole gain after 1 K warming from 100: 98.7
electron gain after 1 K warming from 100: 88.9
rough gap: 3.26 eV; tunnel mass: 0.2 m_e
tunnelling exponent: 72; factor: 6e-32
```
